\section{Saturation current with source resistance}

A resistor in the source lead of a MOSFET carries the drain current. Its voltage drop is subtracted from the gate--source voltage that controls the channel, so the current must satisfy a self-consistency condition. This section solves that condition for the square law and for the fully velocity-saturated limit, and then finds how a drain resistor enters.

\subsection{Premises and conventions}

The device is an n-channel transistor in steady state. Its inner source and drain nodes, $S'$ and $D'$, are the two ends of the channel. A resistance $R_s$ connects $S'$ to the outer source terminal $S$, and a resistance $R_d$ connects $D'$ to the outer drain terminal $D$. The current $I$ is counted positive from drain to source. Voltages between outer terminals are $V_{GS}$ and $V_{DS}$; those referred to the inner source are $V'_{GS}$ and $V'_{DS}$. The premises are as follows.
\begin{enumerate}
\item Gate and body carry no current, so the same $I$ flows through $R_d$, the channel and $R_s$.
\item The body is tied to $S'$. The body--source voltage of the channel is then zero at every current, and the threshold voltage $V_t$ is a constant.
\item The magnitude of the mobile charge per unit area, at a point where the channel potential relative to $S'$ is $V$, is $C_{ox}(V'_{GS}-V_t-V)$. Here $C_{ox}$ is the oxide capacitance per unit area, and the depletion charge is taken as uniform along the channel.
\item Once saturation has set in, $I$ does not depend on $V'_{DS}$.
\end{enumerate}
The outer and inner overdrive voltages are
\begin{equation}
x = V_{GS}-V_t > 0, \qquad u = V'_{GS}-V_t .
\end{equation}
Kirchhoff's voltage law around the gate--source loop gives $V_{GS}=V'_{GS}+IR_s$, hence
\begin{equation}
u = x - I R_s .
\label{eq:loop}
\end{equation}

\subsection{Saturation current of the inner transistor}

\paragraph{Square law.} Let the channel have width $W$ and length $L$, and let the electrons drift with a constant mobility $\mu$. With $y$ measured from source to drain, the current is width times charge times drift speed:
\begin{equation}
I = W C_{ox}\,(u-V)\,\mu\,\frac{dV}{dy}.
\end{equation}
Since $I$ is the same at every $y$, integration from $y=0$, $V=0$ to $y=L$, $V=V'_{DS}$ gives
\begin{equation}
I = \beta\left(uV'_{DS}-\tfrac12 V'^{\,2}_{DS}\right), \qquad
\beta = \mu C_{ox}\frac{W}{L}, \qquad 0\le V'_{DS}\le u .
\label{eq:triode}
\end{equation}
The derivative with respect to $V'_{DS}$ is $\beta(u-V'_{DS})$. It vanishes at $V'_{DS}=u$, where the mobile charge at the drain end also vanishes. This is the onset of saturation, and by premise 4 the current keeps the value reached there:
\begin{equation}
I = \tfrac12\beta u^2, \qquad u\ge 0 .
\label{eq:square}
\end{equation}

\paragraph{Fully velocity-saturated limit.} Here the constant-mobility premise is replaced by another: the electrons at the source end of the channel already move at the saturation velocity $v_{sat}$. The charge per unit area there is $C_{ox}u$, because $V=0$. Therefore
\begin{equation}
I = g\,u, \qquad g = W C_{ox} v_{sat}, \qquad u\ge 0 .
\label{eq:vsat}
\end{equation}

\subsection{Solving the self-consistency condition}

\paragraph{Fully velocity-saturated limit.} Inserting \eqref{eq:loop} into \eqref{eq:vsat} gives $I=g(x-IR_s)$. Collecting the terms in $I$ yields $I(1+gR_s)=gx$, so that
\begin{equation}
\boxed{\,I_{Dsat} = \frac{W C_{ox}v_{sat}\,(V_{GS}-V_t)}{1+W C_{ox}v_{sat}R_s}\,}
\label{eq:resvsat}
\end{equation}
The inner overdrive is $u=x/(1+gR_s)>0$, as \eqref{eq:vsat} requires.

\paragraph{Square law.} Inserting \eqref{eq:square} into \eqref{eq:loop} gives a quadratic equation for $u$:
\begin{equation}
\tfrac12\beta R_s u^2 + u - x = 0 .
\label{eq:quad}
\end{equation}
For $R_s>0$ the product of its roots is $-2x/(\beta R_s)<0$, so one root is positive and the other negative. The negative root violates $u\ge0$ and is discarded. With the abbreviation
\begin{equation}
s=\sqrt{1+2\beta R_s x}
\end{equation}
the positive root is
\begin{equation}
u=\frac{s-1}{\beta R_s}.
\label{eq:u}
\end{equation}
The drop across the source resistor is $I_{Dsat}R_s=x-u$, which is
\begin{equation}
\boxed{\,I_{Dsat}R_s = x+\frac{1-\sqrt{1+2\beta R_s x}}{\beta R_s}\,}
\label{eq:ressq}
\end{equation}

A second form shows the limits directly. Because $s^2-1=2\beta R_s x$, multiplying numerator and denominator of \eqref{eq:u} by $s+1$ gives $u=2x/(1+s)$. Equation \eqref{eq:square} then becomes
\begin{equation}
I_{Dsat} = \frac{\beta x^2}{2}\,\frac{4}{\left(1+\sqrt{1+2\beta R_s x}\right)^2}.
\label{eq:compact}
\end{equation}
For $R_s\to0$ the second factor tends to 1 and the square law $\beta x^2/2$ returns. For $R_s\to\infty$ at fixed $x$, $u=2x/(1+s)$ tends to zero, so $I_{Dsat}R_s$ tends to $x$: the resistor takes up the whole overdrive. Equation \eqref{eq:resvsat} has the same large-resistance limit.

\subsection{Sensitivity to the source resistance}

Both inner laws have the form $I=f(u)$ with $f'(u)>0$ for $u>0$. Differentiating $I=f(x-IR_s)$ with respect to $R_s$ at fixed $x$ gives
\begin{equation}
\frac{dI}{dR_s}=f'(u)\left(-I-R_s\frac{dI}{dR_s}\right)
\quad\Longrightarrow\quad
\frac{dI}{dR_s}=-\frac{f'(u)\,I}{1+f'(u)R_s}<0 .
\label{eq:sens}
\end{equation}
The saturation current therefore falls monotonically as $R_s$ grows. Let $I_0=f(x)$ be the current and $g_{m0}=f'(x)$ the transconductance at $R_s=0$. To first order in $R_s$,
\begin{equation}
I_{Dsat}\simeq I_0\,(1-g_{m0}R_s),
\end{equation}
with $g_{m0}=\beta x$ for the square law and $g_{m0}=g$ in the velocity-saturated limit.

Beyond first order the two laws differ. Put $r=g_{m0}R_s$. The ratio $I_{Dsat}/I_0$ is $4/(1+s)^2$ with $s=\sqrt{1+2r}$ for the square law, and $1/(1+r)$ for the velocity-saturated limit. Since $1+r=(1+s^2)/2$, their difference is
\begin{equation}
\frac{4}{(1+s)^2}-\frac{1}{1+r}
=\frac{2(s-1)^2}{(1+s)^2(1+s^2)} ,
\label{eq:compare}
\end{equation}
which is positive for $r>0$. At equal $g_{m0}R_s$, the velocity-saturated transistor thus loses the larger fraction of its current. The reason lies in $f'(u)$: under the square law it decreases with the inner overdrive and weakens the feedback, while in the velocity-saturated limit it stays at $g$.

\subsection{The role of the drain resistance}

Neither the gate--source loop \eqref{eq:loop} nor the saturated laws \eqref{eq:square} and \eqref{eq:vsat} contain $R_d$. As long as the transistor is saturated, $I_{Dsat}$ and $u$ are independent of $R_d$. What changes is the outer voltage needed to reach saturation. Let saturation begin at $V'_{DS}=D(u)$, an onset voltage fixed by $u$ alone. The drain--source loop gives
\begin{equation}
V_{DSsat}=D(u)+I_{Dsat}(R_s+R_d).
\label{eq:drainloop}
\end{equation}
At fixed $V_{GS}$ and $R_s$, adding $R_d$ raises $V_{DSsat}$ by $I_{Dsat}R_d$ in both cases. For the square law $D(u)=u=x-I_{Dsat}R_s$, and \eqref{eq:drainloop} reduces to
\begin{equation}
\boxed{\,V_{DSsat}=V_{GS}-V_t+I_{Dsat}R_d\,}
\label{eq:vdsat}
\end{equation}
The source resistance lowers the inner onset voltage by $I_{Dsat}R_s$ and adds the same amount outside the channel, so the two contributions cancel. The saturation results above apply for $V_{DS}\ge V_{DSsat}$.

\subsection{Numerical illustration}

Consider a model long-channel silicon nMOSFET that obeys the square law, with an external source resistor $R_s=$ 100 $\Omega$. The body is connected to the transistor side of this resistor, as premise 2 requires. The assumed device parameters are an electron mobility of 500 cm$^2$/(V\,s), an oxide thickness $t_{ox}$ of 10 nm, a relative oxide permittivity $\kappa$ of 3.9, an aspect ratio $W/L$ of 20, a threshold voltage of 0.5 V and a drain resistance of 50 $\Omega$. The applied voltages are $V_{GS}=$ 2.5 V and $V_{DS}=$ 3 V.

With $C_{ox}=\kappa\varepsilon_0/t_{ox}$, where $\varepsilon_0$ is the vacuum permittivity, the gain factor is $\beta=$ 3.45 mA/V$^2$. The outer overdrive is $x=$ 2.00 V, and the dimensionless feedback parameter is $\beta R_s x=$ 0.691. Equation \eqref{eq:ressq} gives a source drop
\begin{equation}
I_{Dsat}R_s = 0.427\ \mathrm{V},
\qquad
I_{Dsat} = 4.27\ \mathrm{mA}.
\end{equation}
Without the source resistor the same model would carry 6.91 mA, so the resistor removes 38.2 per cent of the saturation current. The inner overdrive is $u=$ 1.57 V, and inserting it in $\beta u^2/2$ returns the same current.

The drain resistance adds 0.214 V to the saturation voltage. By \eqref{eq:vdsat}, $V_{DSsat}=$ 2.21 V, which is below the applied $V_{DS}$. The model transistor is therefore saturated, and its current is the value found above.